# The two-state mixing angle from configurational uniformity

## 1. Premises and conventions

I want to rotate two adiabatic electronic states into two diabatic states, each of which keeps one prescribed configurational character as the nuclei move. I work under four premises.

**P1. Configuration basis.** The electronic problem at clamped nuclei depends on one nuclear coordinate $R$, and a prime denotes $d/dR$. I expand the states in $K$ real, orthonormal configuration state functions $\Phi_a(R)$ of the same spin and spatial symmetry. In this basis the electronic Hamiltonian is a real symmetric matrix $H(R)$. Both $\Phi_a$ and $H$ are continuously differentiable on the interval considered.

**P2. Adiabatic pair.** I select two eigenvalues $E_1<E_2$ of $H$, each nondegenerate throughout the interval. Their states are

$$\Psi_m=\sum_{a=1}^{K}C_{am}\Phi_a,\qquad m=1,2.$$

The real columns $c_1,c_2$ of the $K\times2$ matrix $C$ are orthonormal, so $C^TC=1$. I choose their signs so that they are continuous in $R$, and they are then differentiable by P1.

**P3. Groups.** I choose two disjoint sets of configuration labels, $G_1$ and $G_2$, and keep them fixed for all $R$. Configurations may remain unassigned. Let $P_g$ be the diagonal $K\times K$ matrix with entry 1 for $a\in G_g$ and 0 elsewhere. The weight of group $g$ in a normalised state is the sum of its squared coefficients over $G_g$.

**P4. Rotation.** The diabatic states, or diabats, are a real orthonormal pair in the plane spanned by $\Psi_1$ and $\Psi_2$. My sign convention is

$$\phi_1=\cos t\,\Psi_1+\sin t\,\Psi_2,\qquad \phi_2=-\sin t\,\Psi_1+\cos t\,\Psi_2. \tag{1}$$

I write $u_1=(\cos t,\sin t)^T$ and $u_2=(-\sin t,\cos t)^T$ for the columns of the rotation matrix $U(t)$. The diabats then have the coefficient columns $d_i=Cu_i$, with entries $D_{ai}$. Any other real orthonormal pair in the plane differs from (1) by the sign of $\phi_2$, which changes no weight, so (1) covers every case that I need.

I define configurational uniformity by the following criterion: at each $R$, the angle $t$ maximises the weight of group 1 in diabat 1 plus the weight of group 2 in diabat 2,

$$W(t)=\sum_{a\in G_1}D_{a1}^2+\sum_{a\in G_2}D_{a2}^2. \tag{2}$$

## 2. Reduction to one symmetric matrix

I first express the weights through the adiabatic coefficients. Inserting $D_{ai}=\sum_m C_{am}(u_i)_m$ and exchanging the finite sums gives

$$\sum_{a\in G_g}D_{ai}^2=\sum_{m,n}(u_i)_m\Big(\sum_{a\in G_g}C_{am}C_{an}\Big)(u_i)_n=u_i^TM^{(g)}u_i,$$

where I have introduced the real symmetric $2\times2$ group matrices

$$M^{(g)}_{mn}=\sum_{a\in G_g}C_{am}C_{an},\qquad M^{(g)}=C^TP_gC. \tag{3}$$

A diagonal element $M^{(g)}_{mm}$ is the weight of group $g$ in $\Psi_m$. The off-diagonal element is the overlap of the parts of $\Psi_1$ and $\Psi_2$ that lie in that group. The criterion now reads

$$W=u_1^TM^{(1)}u_1+u_2^TM^{(2)}u_2.$$

The two terms cannot be maximised separately, because $u_2$ is tied to $u_1$ by orthogonality. I use this constraint to eliminate $u_2$. Completeness in the plane means $u_1u_1^T+u_2u_2^T=1$. Multiplying by $M^{(2)}$ and taking the trace, I obtain

$$u_2^TM^{(2)}u_2=\operatorname{tr}M^{(2)}-u_1^TM^{(2)}u_1.$$

Hence

$$W=\operatorname{tr}M^{(2)}+u_1^TNu_1,\qquad N=M^{(1)}-M^{(2)}=C^TQC, \tag{4}$$

with $Q=P_1-P_2$. The diagonal matrix $Q$ has entry $+1$ on group 1, $-1$ on group 2 and 0 on the unassigned configurations.

The trace in (4) does not depend on $t$, and the second term is the Rayleigh quotient of $N$. By the Rayleigh–Ritz theorem for real symmetric matrices, it is largest when $u_1$ is an eigenvector of the larger eigenvalue $n_+$. The orthogonal vector $u_2$ then belongs to the smaller eigenvalue $n_-$. Maximising (2) is therefore the same as diagonalising $N$ and assigning the upper eigenvector to diabat 1.

## 3. The angle and its branch

To find the angle I write the quadratic form out and use the double-angle identities:

$$\begin{aligned}u_1^TNu_1&=N_{11}\cos^2t+2N_{12}\sin t\cos t+N_{22}\sin^2t\\&=\tfrac12\operatorname{tr}N+\tfrac12\Delta\cos2t+N_{12}\sin2t,\end{aligned}$$

where $\Delta=N_{11}-N_{22}$. The constant part of $W$ is $\operatorname{tr}M^{(2)}+\tfrac12\operatorname{tr}N=\tfrac12(\operatorname{tr}M^{(1)}+\operatorname{tr}M^{(2)})$. Since both adiabatic states are normalised, the sum of the two traces is $2-L$, where

$$L=\sum_{a\notin G_1\cup G_2}\left(C_{a1}^2+C_{a2}^2\right)\ge0$$

is the total unassigned weight of the pair. Thus

$$W(t)=1-\tfrac12L+\tfrac12\Delta\cos2t+N_{12}\sin2t. \tag{5}$$

The derivative of (5) and the off-diagonal element of $N$ in the rotated basis are

$$\frac{dW}{dt}=-\Delta\sin2t+2N_{12}\cos2t,\qquad u_1^TNu_2=-\tfrac12\Delta\sin2t+N_{12}\cos2t.$$

The first is twice the second, so stationarity of $W$ and diagonality of the rotated $N$ are the same condition. For $\Delta\ne0$ that condition is

$$\boxed{\tan2t=\frac{2N_{12}}{N_{11}-N_{22}}} \tag{6}$$

The solutions of (6) are spaced by $\pi/2$, whereas $W$ has period $\pi$, so I still have to separate maxima from minima. I define

$$\rho=\sqrt{\Delta^2+4N_{12}^2}$$

and, for $\rho>0$, an angle $t_*$ by

$$\cos2t_*=\frac{\Delta}{\rho},\qquad \sin2t_*=\frac{2N_{12}}{\rho}. \tag{7}$$

The addition theorem for the cosine turns (5) into

$$W(t)=1-\tfrac12L+\tfrac12\rho\cos2(t-t_*).$$

The maximum lies at $t_*$ and the minimum at $t_*\pm\pi/2$, and this statement includes the case $\Delta=0$. The extreme values and the eigenvalues of $N$ are

$$W_{\max}=1-\tfrac12L+\tfrac12\rho,\qquad W_{\min}=1-\tfrac12L-\tfrac12\rho,\qquad n_\pm=\tfrac12(\operatorname{tr}N\pm\rho). \tag{8}$$

In particular, $\rho=n_+-n_-$ is the eigenvalue gap of $N$.

The principal value $t_p=\tfrac12\arctan(2N_{12}/\Delta)$ has $\cos2t_p>0$. By (7) it is the maximum when $\Delta>0$ and the minimum when $\Delta<0$. To remove this case distinction I use $\tan t=\sin2t/(1+\cos2t)$, which gives

$$t_*=\arctan\frac{2N_{12}}{\rho+\Delta}\pmod\pi. \tag{9}$$

For $\rho>0$ the denominator vanishes when $N_{12}=0$ and $\Delta<0$, and there (7) gives $t_*=\pi/2$. Adding $\pi$ to the angle reverses the signs of both diabats. I choose the multiple of $\pi$ that makes $t_*$ continuous along $R$.

If $\rho=0$, then $N$ is a multiple of the unit matrix, $W$ is independent of $t$, and the criterion selects no angle. The range of validity of (7) and (9) is therefore P1–P4 together with $\rho>0$. From here on, $d_1$ and $d_2$ denote the diabats at $t_*$.

## 4. Properties of the solution

**Bounds.** Each eigenvalue of $N$ is an expectation value of $Q$ in a normalised state, so $-1\le n_-\le n_+\le1$ and $\rho\le2$. Equation (8) then gives $W_{\max}\le2$, with equality precisely when $L=0$ and $\rho=2$. In that case both weights in (2) equal one, and each diabat lies wholly within its own group. Rearranging (8) also gives $\rho=2(W_{\max}-1)+L$, so $W_{\max}>1$ is sufficient for a well-defined angle.

**Independence of the starting pair.** Suppose that I start from $CU(\beta)$ in place of $C$, with any angle $\beta$. Since $U(\beta)U(t)=U(\beta+t)$, the maximum moves to $t_*-\beta$, and the diabats are unchanged. Reversing the sign of $\Psi_2$ reverses $N_{12}$ and $t_*$, which by (1) leaves $\phi_1$ unchanged and reverses $\phi_2$. Up to their signs, the diabats are thus fixed by the plane of the two states and by the groups.

**Independence of the basis within a group.** An orthogonal transformation $O$ that mixes configurations within a group commutes with $Q$. It replaces $C$ by $OC$ and $N$ by $C^TO^TQOC=N$. The angle is therefore unaffected by such a change of basis.

**Two configurations.** As a check on the signs I take $K=2$, one configuration in each group, and

$$c_1=(\cos\theta,-\sin\theta)^T,\qquad c_2=(\sin\theta,\cos\theta)^T.$$

Equations (3) and (4) give $N_{11}=-N_{22}=\cos2\theta$ and $N_{12}=\sin2\theta$. Then $\rho=2$ and $t_*=\theta$, and (1) returns $\phi_1=\Phi_1$ and $\phi_2=\Phi_2$.

## 5. The diabatic potential matrix

The Hamiltonian is diagonal in the adiabatic pair, so its matrix between the diabats is $V=U^T\operatorname{diag}(E_1,E_2)\,U$. Its elements are

$$V_{11}=E_1\cos^2t_*+E_2\sin^2t_*,\qquad V_{22}=E_1\sin^2t_*+E_2\cos^2t_*,$$

$$V_{12}=(E_2-E_1)\sin t_*\cos t_*.$$

Substituting (7), I eliminate the angle:

$$V_{11}-V_{22}=-(E_2-E_1)\frac{\Delta}{\rho},\qquad V_{12}=(E_2-E_1)\frac{N_{12}}{\rho}. \tag{10}$$

Since $E_2>E_1$, the diabatic curves meet precisely where $N_{11}=N_{22}$. At such a point $\rho=2|N_{12}|$, and $|V_{12}|$ is half the adiabatic gap.

## 6. The derivative coupling that remains

The criterion (2) contains no derivative with respect to $R$, so I have to calculate its effect on the non-adiabatic coupling separately. I define $B_{ab}=\langle\Phi_a|\Phi_b'\rangle$, which is antisymmetric because the configurations are real and remain orthonormal. The product rule gives

$$\langle\Psi_1|\Psi_2'\rangle=F+c_1^TBc_2,\qquad \langle\phi_1|\phi_2'\rangle=f+d_1^TBd_2,$$

where $F=c_1^Tc_2'$ and $f=d_1^Td_2'$ come from the changing coefficients. Antisymmetry implies $c_m^TBc_m=0$ and $c_2^TBc_1=-c_1^TBc_2$, so $d_1^TBd_2=c_1^TBc_2$. The part of the coupling that comes from the changing configurations is therefore the same before and after the rotation.

For the other part I differentiate $Hc_n=E_nc_n$ and multiply by $c_m^T$. The cases $m=n$ and $m\ne n$ give the Hellmann–Feynman relations

$$E_m'=c_m^TH'c_m,\qquad F=\frac{c_1^TH'c_2}{E_2-E_1}. \tag{11}$$

Next I differentiate the second diabat:

$$d_2'=-t_*'\,d_1-\sin t_*\,c_1'+\cos t_*\,c_2'.$$

Orthonormality gives $c_m^Tc_m'=0$ and $c_2^Tc_1'=-F$. Multiplication by $d_1^T$ therefore yields $f=-t_*'+(\sin^2t_*+\cos^2t_*)F$. Differentiating $\Delta=\rho\cos2t_*$ and $2N_{12}=\rho\sin2t_*$ and eliminating $\rho'$ gives $\Delta N_{12}'-N_{12}\Delta'=\rho^2t_*'$. Together these results read

$$f=F-t_*',\qquad t_*'=\frac{\Delta N_{12}'-N_{12}\Delta'}{\rho^2}. \tag{12}$$

To find what controls the size of $f$, I use the fact that $d_1^TQd_2=0$ holds at every $R$. Let $\Pi=1-CC^T$ project onto the complement of the plane of the pair. The derivatives of the diabats split into parts inside and outside that plane:

$$d_1'=-f\,d_2+\Pi d_1',\qquad d_2'=f\,d_1+\Pi d_2'.$$

I insert these into $d_2^TQd_1'+d_1^TQd_2'=0$, which is the derivative of the diagonality condition. With $d_1^TQd_1=n_+$ and $d_2^TQd_2=n_-$, I get

$$f\,(n_+-n_-)+d_2^TQ\,\Pi d_1'+d_1^TQ\,\Pi d_2'=0,$$

and hence

$$f=-\frac{d_2^TQ\,\Pi d_1'+d_1^TQ\,\Pi d_2'}{\rho}. \tag{13}$$

Because $\Pi C=0$, the vectors $\Pi d_i'=\Pi C'u_i$ can be evaluated without knowing $t_*'$.

The vector $Qd_1$ has length at most one, component $n_+$ along $d_1$ and no component along $d_2$. It follows that $\|\Pi Qd_1\|^2\le1-n_+^2$, and in the same way $\|\Pi Qd_2\|^2\le1-n_-^2$. The Cauchy–Schwarz inequality applied to (13) gives

$$|f|\le\frac{\sqrt{1-n_-^2}\;\|\Pi d_1'\|+\sqrt{1-n_+^2}\;\|\Pi d_2'\|}{\rho}. \tag{14}$$

I read off two sufficient conditions for $f=0$. One is $W_{\max}=2$, for then $n_\pm=\pm1$. The other is that the plane of the pair does not turn in configuration space, so that $\Pi C'=0$.

## 7. Numerical illustration: a model of the EF state of H₂

I model the mixing of Rydberg and doubly excited configurations in the EF state of H₂ with four configurations of symmetry ${}^1\Sigma_g^+$. Group 1 consists of the Rydberg configurations $\Phi_1=1\sigma_g2\sigma_g$ and $\Phi_2=1\sigma_g3\sigma_g$. Group 2 consists of the doubly excited configuration $\Phi_3=1\sigma_u^2$. I leave $\Phi_4=1\sigma_g^2$ unassigned. All matrix elements below are assumed, so the results belong to the model and are not properties of the real molecule.

With $R$ the internuclear distance, I assume $B=0$ and

$$H=\begin{pmatrix}0&0&v_1&0\\0&\varepsilon_2&v_2&0\\v_1&v_2&\varepsilon_3&v_4\\0&0&v_4&\varepsilon_4\end{pmatrix},\qquad \varepsilon_3=-\kappa(R-R_0).$$

Energies are measured from the diagonal element $\varepsilon_1$ of $\Phi_1$ at each $R$, so $\varepsilon_1=0$; this shift changes no eigenvector. The assumed diagonal parameters are $\varepsilon_2$ = 2 eV, $\varepsilon_4$ = −8 eV, $\kappa$ = 3 eV/Å and $R_0$ = 1.6 Å. The assumed couplings are $v_1$ = 0.3 eV, $v_2$ = 0.4 eV and $v_4$ = 1 eV.

Rows 1, 2 and 4 of the eigenvalue equation give $C_{am}=v_aC_{3m}/(E_m-\varepsilon_a)$. Substitution into row 3 gives the secular equation

$$E-\varepsilon_3-\sum_{a=1,2,4}\frac{v_a^2}{E-\varepsilon_a}=0.$$

Its left side rises monotonically from $-\infty$ to $+\infty$ in each of the four intervals bounded by the three poles. There is thus one root in each interval, and the nondegeneracy required by P2 holds. I select the second and third roots, for which $\varepsilon_4<E_1<0<E_2<\varepsilon_2$, and let $\Psi_1$ stand for the EF state. With the coefficient of $\Phi_1$ chosen positive, the columns are

$$c_m\propto\left(1,\;\frac{v_2E_m}{v_1(E_m-\varepsilon_2)},\;\frac{E_m}{v_1},\;\frac{v_4E_m}{v_1(E_m-\varepsilon_4)}\right)^T. \tag{15}$$

Equation (11) becomes $E_m'=-\kappa C_{3m}^2$ and $F=-\kappa C_{31}C_{32}/(E_2-E_1)$. The normalised columns (15) depend on $R$ through $E_m$, so the chain rule supplies the derivatives needed in (12).

I work through the case $R$ = 1.75 Å, where $E_1$ = -0.5442 eV and $E_2$ = 0.1574 eV. The table lists the normalised adiabatic columns and the diabatic columns that result from the angle found below.

| Configuration | Group | $c_1$ | $c_2$ | $d_1$ | $d_2$ |
|---|---|---|---|---|---|
| $1\sigma_g2\sigma_g$ | 1 | 0.4751 | 0.8796 | 0.9997 | -0.0038 |
| $1\sigma_g3\sigma_g$ | 1 | 0.1355 | -0.1002 | -0.0244 | -0.1667 |
| $1\sigma_u^2$ | 2 | -0.8617 | 0.4616 | 0.0003 | 0.9776 |
| $1\sigma_g^2$ | none | -0.1156 | 0.0566 | -0.0047 | 0.1286 |

For these groups, $N_{mn}=C_{1m}C_{1n}+C_{2m}C_{2n}-C_{3m}C_{3n}$. I find $N_{11}$ = -0.4985, $N_{22}$ = 0.5707 and $N_{12}$ = 0.8021, with $\rho$ = 1.9278 and $L$ = 0.0166. Equation (9) gives $t_*$ = 61.84°, and direct numerical maximisation of (2) gives the same angle. The rotation raises $W$ from 0.457 for the adiabatic pair to $W_{\max}$ = 1.956.

Here $\Delta$ is negative, so the principal value of (6), $t_p$ = -28.16°, selects the minimum, $W_{\min}$ = 0.028. The adiabatic coupling is $F$ = 1.7008 Å⁻¹, and the angle changes at the rate $t_*'$ = 1.6960 rad/Å. Their difference is $f$ = 0.0048 Å⁻¹, which agrees with (13) and lies below the bound (14) of 0.0063 Å⁻¹.

The same steps at five distances give the following values, with energies in eV and derivative couplings in Å⁻¹.

| $R$ (Å) | $t_*$ (degrees) | $W_{\max}$ | $V_{11}-V_{22}$ | $V_{12}$ | $F$ | $f$ |
|---|---|---|---|---|---|---|
| 1.30 | 17.3 | 1.872 | -0.856 | 0.295 | 0.714 | 0.0385 |
| 1.45 | 26.0 | 1.921 | -0.456 | 0.292 | 1.470 | 0.0169 |
| 1.60 | 43.2 | 1.944 | -0.038 | 0.292 | 2.416 | 0.0086 |
| 1.75 | 61.8 | 1.956 | 0.389 | 0.292 | 1.701 | 0.0048 |
| 1.90 | 72.3 | 1.961 | 0.820 | 0.292 | 0.832 | 0.0030 |

The difference $V_{11}-V_{22}$ changes sign between 1.60 Å and 1.75 Å, so the model's diabatic curves cross in that interval. From the first row to the last, the Rydberg weight of the lower adiabatic state falls from 0.922 to 0.111. The Rydberg weight of diabat 1 at the same two distances is 0.99999 and 0.99998. At each of the five distances, the residual coupling $|f|$ is less than a tenth of the adiabatic coupling $F$.